# The plasmon finite-size correction to the electron gas energy: test program

```python
# Result under test (Hartree atomic units): for N electrons in a periodic cell with
# the Ewald interaction, E_N averaged over twisted boundary conditions (at a single
# twist the shell effects of the Fermi sea do not die out),
# N*e_inf - E_N -> wp/2 per cell (wp/4 potential, wp/4 kinetic),
# the zero-point energy of one longitudinal mode at the omitted wavevector k = 0.
# Symbols: rs density parameter, n = 3/(4 pi rs^3), wp = sqrt(4 pi n), kF Fermi
# wavevector, v = 4 pi/k^2, chi0(k,iu) Lindhard function, L cell side, dk = 2 pi/L,
# eps(k) = (1/2pi) int_0^inf du ln(1 - v chi0)  RPA interaction energy per wavevector,
# pot(k) = (n/2) v S(k)  its potential part, eps ~ wp/2 - c k at small k.
import numpy as np
from scipy.integrate import quad, dblquad
from scipy.special import erfc
from scipy.constants import physical_constants

pi = np.pi
HARTREE_EV = physical_constants['Hartree energy in eV'][0]
gx, gw = np.polynomial.legendre.leggauss(16)
gx, gw = 0.5*(gx + 1), 0.5*gw

def gas(rs):
    n = 3/(4*pi*rs**3)
    return n, (3*pi**2*n)**(1/3), np.sqrt(4*pi*n)

def chi0(k, u, kF):
    z, nu = k/(2*kF), u/(k*kF)
    closed = (1 + (1 - z*z + nu*nu)/(4*z)*np.log1p(4*z/((1 - z)**2 + nu*nu))
              - nu*(np.arctan((1 + z)/nu) + np.arctan((1 - z)/nu)))
    stable = 0.0   # cancellation-free quadrature for large frequency
    for x, w in zip(gx, gw):
        stable = stable + w*(1 - x*x)*(nu*nu + z*z - x*x)/(
            ((z + x)**2 + nu*nu)*((z - x)**2 + nu*nu))
    return -kF/(2*pi**2)*np.where(nu > 1 + z, stable, closed)

def rpa(k, rs, lam=1.0):
    """eps(k) and pot(k) at coupling lam; trapezoid rule in ln u."""
    n, kF, wp = gas(rs)
    k = np.atleast_1d(np.asarray(k, float))[:, None]
    h = 0.35
    u = np.hypot(wp, k*k/2 + k*kF)*np.exp(np.arange(-28, 28, h))[None, :]
    y = -lam*4*pi/k**2*chi0(k, u, kF)
    return h*(u*np.log1p(y)).sum(1)/(2*pi), h*(u*y/(1 + y)).sum(1)/(2*pi)

rs, N = 2.0, 54
n, kF, wp = gas(rs)
vol = N/n
L = vol**(1/3)
dk = 2*pi/L

# Lindhard function against the integral over the Fermi sphere
for k, u in [(0.3, 0.2), (0.3, 2.0), (1.9, 0.5), (3.0, 1.0), (3.0, 20.0)]:
    def integrand(mu, p):
        d = k*k/2 + k*p*mu
        return p*p*d/(d*d + u*u)
    ref = -dblquad(integrand, 0, kF, -1, 1, epsabs=1e-11, epsrel=1e-10)[0]/pi**2
    assert abs(chi0(k, u, kF)/ref - 1) < 1e-7

# single-pole frequency integral
log_int = (quad(lambda u: np.log1p(wp**2/u**2), 0, 1)[0]
           + quad(lambda u: np.log1p(wp**2/u**2), 1, np.inf)[0])/(2*pi)
assert abs(log_int - wp/2) < 1e-7

# long-wavelength limits
for r in (1.0, 2.0, 5.0):
    _, kf_r, _ = gas(r)
    w_r = np.sqrt(3/r**3)
    e0, p0 = rpa(1e-4*kf_r, r)
    assert abs(e0[0]/(w_r/2) - 1) < 1e-3
    assert abs(p0[0]/(w_r/4) - 1) < 1e-5
    assert abs((e0[0] - p0[0])/(w_r/4) - 1) < 2e-3
k_small = 1e-4*kF
eps0, pot0 = (a[0] for a in rpa(k_small, rs))
S_over_k2 = pot0/(2*pi*n)

# coupling-constant integration, lam = s^2
sx, sw = np.polynomial.legendre.leggauss(40)
sx, sw = 0.5*(sx + 1), 0.5*sw
cc = sum(w*2/s*rpa(dk, rs, s*s)[1][0] for s, w in zip(sx, sw))
eps_dk, pot_dk = (a[0] for a in rpa(dk, rs))
assert abs(cc - eps_dk) < 1e-7

# inverse-mass metric of the collective coordinates, finite differences
rng = np.random.default_rng(1)
pos = rng.random((40000, 3))
kv = 2*pi*np.array([1.0, 2.0, 0.0])
def grad(f):
    return np.stack([np.sqrt(2)*(f((pos + 1e-5*e) @ kv) - f((pos - 1e-5*e) @ kv))/2e-5
                     for e in np.eye(3)], 1)
g = [grad(np.cos), grad(np.sin)]
metric = np.array([[np.sum(a*b) for b in g] for a in g])/(len(pos)*kv @ kv)
assert np.abs(metric - np.eye(2)).max() < 0.03   # sampling noise is about 0.004

# shell multiplicities of the simple cubic lattice
nmax = 8000
one = np.zeros(nmax + 1)
one[np.arange(int(nmax**0.5) + 1)**2] = 2.0
one[0] = 1.0
mult = np.convolve(np.convolve(one, one)[:nmax + 1], one)[:nmax + 1]
m2 = np.arange(1, nmax + 1)
mult = mult[1:]
m1 = np.sqrt(m2)

# Madelung constant (L = 1): regularized sum minus integral, versus balanced Ewald sum
def recip(al):
    return (mult*np.exp(-pi**2*m2/al**2)/(pi*m2)).sum() - 2*al/np.sqrt(pi) - pi/al**2
vM_reg = recip(20.0)
vM_ewald = recip(2.0) + (mult*erfc(2.0*m1)/m1).sum()
assert abs(vM_reg - vM_ewald) < 1e-9

# zeta = integral minus sum of |m|, versus the real-space sum of m^-4
def reg(e):
    return 2*pi/e**2 - (mult*m1*np.exp(-e*m2)).sum()
zeta_k = 2*reg(0.005) - reg(0.01)
sum_m4 = (mult/m2.astype(float)**2).sum() + 4*pi/np.sqrt(nmax + 0.5)
zeta = sum_m4/(2*pi**3)
assert abs(zeta - zeta_k) < 1e-4

# slope c of eps(k)
def log_g(x):
    if x > 10:
        return np.log1p(sum(3*(-1)**j/((2*j + 3)*x**(2*j)) for j in range(1, 9)))
    return np.log(3*x*x*(1 - x*np.arctan(1/x)))
c_int = quad(log_g, 0, 1)[0] + quad(log_g, 1, 10)[0] + quad(log_g, 10, np.inf)[0]
c = -kF*c_int/(2*pi)
ks = np.array([0.005, 0.01])
e_s, p_s = rpa(ks, rs)
sl_e, sl_p = (wp/2 - e_s)/ks, (wp/4 - p_s)/ks
c_num = 2*sl_e[0] - sl_e[1]
assert abs(c_num - c) < 1e-3
assert abs(2*sl_p[0] - sl_p[1]) < 1e-3   # no linear term in the potential part

# explicit RPA integral minus lattice sum; a smooth function carries the 1/k^2 tail
kap = 1.5*kF
def remainder(k):
    smooth = -2*pi*n*np.expm1(-k*k/kap**2)/k**2
    return (rpa(k, rs)[0] - smooth)*np.exp(-(k/(6*kF))**8)
edges = kF*np.unique(np.concatenate([np.linspace(0, 9, 37), [0.05, 1.95, 1.99, 2.01, 2.05]]))
kq = (edges[:-1, None] + np.diff(edges)[:, None]*gx[None, :]).ravel()
wq = (np.diff(edges)[:, None]*gw[None, :]).ravel()
radial = (wq*kq**2*remainder(kq)).sum()/(2*pi**2)
def size_error(Ne):
    d = 2*pi/(Ne/n)**(1/3)
    sel = (mult > 0.5) & (m1*d < 9*kF)
    full = Ne/n*radial - (mult[sel]*remainder(m1[sel]*d)).sum() + 2*pi*n/kap**2
    return full, wp/2 - c*zeta*d
rpa_err = {Ne: size_error(Ne) for Ne in (54, 432, 1458, 6750)}
# tolerances bound the oscillating 2kF term (below 0.07/L) and the k^3 term
for Ne, tol in [(54, 0.03), (432, 6e-3), (1458, 3e-3), (6750, 2e-3)]:
    assert abs(rpa_err[Ne][0] - rpa_err[Ne][1]) < tol
assert abs(rpa_err[6750][0] - wp/2) < abs(rpa_err[54][0] - wp/2)

# harmonic bcc Wigner crystal, cubic constant 1, frequencies in units of wp
prim = 0.5*np.array([[-1., 1, 1], [1, -1, 1], [1, 1, -1]])
rec = 2*pi*np.linalg.inv(prim).T
ints = np.array(np.meshgrid(*[np.arange(-7, 8)]*3, indexing='ij')).reshape(3, -1).T
def dyn(kk, al=2.0):
    R = ints @ prim
    r = np.linalg.norm(R, axis=1)
    keep = (r > 1e-9) & (r < 5.4/al)
    R, r = R[keep], r[keep]
    ga = 2*al/np.sqrt(pi)*np.exp(-(al*r)**2)
    d1 = -erfc(al*r)/r**2 - ga/r
    d2 = 2*erfc(al*r)/r**3 + ga*(2/r**2 + 2*al**2)
    rr = R[:, :, None]*R[:, None, :]/(r**2)[:, None, None]
    hess = (d2[:, None, None]*rr + (d1/r)[:, None, None]*(np.eye(3) - rr)).reshape(-1, 9)
    G = ints @ rec
    G = G[np.linalg.norm(G, axis=1) < 10.8*al + 11]
    GG = (G[:, :, None]*G[:, None, :]).reshape(-1, 9)
    def weight(q2):
        safe = np.where(q2 > 1e-14, q2, 1.0)
        return np.where(q2 > 1e-14, np.exp(-safe/(4*al*al))/safe, 0.0)
    G2 = (G*G).sum(1)
    w = weight((kk*kk).sum(1)[:, None] + 2*kk @ G.T + G2[None, :])
    wG = w @ G
    lr = (kk[:, :, None]*kk[:, None, :]*w.sum(1)[:, None, None]
          + kk[:, :, None]*wG[:, None, :] + wG[:, :, None]*kk[:, None, :]
          + (w @ GG - (weight(G2) @ GG)[None, :]).reshape(-1, 3, 3))
    sr = ((1 - np.cos(kk @ R.T)) @ hess).reshape(-1, 3, 3)
    return lr + sr/(8*pi)
def zero_point(kk):
    tot = 0.0
    for i in range(0, len(kk), 5000):
        tot += 0.5*np.sqrt(np.clip(np.linalg.eigvalsh(dyn(kk[i:i + 5000])), 0, None)).sum()
    return tot/len(kk)
k_rand = (rng.random((20, 3)) - 0.5) @ rec
assert np.abs(dyn(k_rand, 1.6) - dyn(k_rand, 2.4)).max() < 1e-9
assert np.abs(np.trace(dyn(k_rand), axis1=1, axis2=2) - 1).max() < 1e-9
dirs = np.array([[1., 0, 0], [1, 1, 0], [1, 2, 3]])
dirs /= np.linalg.norm(dirs, axis=1)[:, None]
for d, D in zip(dirs, dyn(0.01*dirs)):
    assert np.abs(D - np.outer(d, d)).max() < 1e-4
w_small = np.sqrt(np.linalg.eigvalsh(dyn(0.01*dirs))[2])
def wrap(m, M):
    return np.where(2*m >= M, m - M, m)/M
Ls = np.arange(10, 27, 2)
zp = []
for M in Ls:
    m = np.array(np.meshgrid(*[np.arange(M)]*3, indexing='ij')).reshape(3, -1).T
    zp.append(zero_point(wrap(m, M) @ rec))
design = np.stack([np.ones(len(Ls))] + [-(10/Ls)**p for p in range(3, 8)], 1)
coef = np.linalg.lstsq(design, np.array(zp), rcond=None)[0]
zp_inf, A_fit = coef[0], coef[1]*1e3
assert abs(A_fit - 0.5) < 0.01   # truncation of the series in 1/L
c6 = np.array(np.meshgrid(*[np.arange(6)]*3, indexing='ij')).reshape(3, -1).T
m54 = np.unique(np.rint(c6 @ (2*prim).T).astype(int) % 6, axis=0)
assert len(m54) == 54
zp54 = zero_point(wrap(m54, 6) @ rec)

print(f"rs = {rs:.1f} bohr, N = {N}")
print(f"n = {n:.6f} bohr^-3")
print(f"cell volume = {vol:.2f} bohr^3")
print(f"L = {L:.4f} bohr")
print(f"kF = {kF:.5f} bohr^-1")
print(f"dk = 2 pi/L = {dk:.5f} bohr^-1")
print(f"wp = {wp:.6f} Ha = {wp*HARTREE_EV:.3f} eV")
print(f"wp/4 = {wp/4:.6f} Ha per cell")
print(f"wp/2 = {wp/2:.6f} Ha per cell = {wp/2*HARTREE_EV:.3f} eV")
print(f"wp/(4N) = {1e3*wp/(4*N):.4f} mHa per electron")
print(f"wp/(2N) = {1e3*wp/(2*N):.4f} mHa per electron = {wp/(2*N)*HARTREE_EV:.4f} eV")
print(f"wp/(2N) at N = 432: {1e3*wp/864:.4f} mHa per electron")
print(f"single-pole log integral = {log_int:.6f} Ha")
print(f"1/(2 wp) = {1/(2*wp):.6f} bohr^2; RPA S/k^2 at k = 1e-4 kF: {S_over_k2:.6f} bohr^2")
print(f"RPA at k = 1e-4 kF: eps = {eps0:.6f} Ha, pot = {pot0:.6f} Ha, kin = {eps0-pot0:.6f} Ha")
print(f"RPA at k = dk: eps = {eps_dk:.6f} Ha, pot = {pot_dk:.6f} Ha")
print(f"coupling-constant integral at k = dk: {cc:.6f} Ha")
print(f"metric/(N k^2): {metric[0,0]:.4f}, {metric[1,1]:.4f}, off-diagonal {metric[0,1]:.4f}")
print(f"Madelung vM*L = {vM_ewald:.6f} Ha bohr")
print(f"sum of m^-4 = {sum_m4:.3f}; zeta = {zeta:.4f}; zeta from k sum = {zeta_k:.4f}")
print(f"log integral in c = {c_int:.5f} (dimensionless)")
print(f"c = {c:.5f} Ha bohr; numerical slope = {c_num:.5f} Ha bohr")
print(f"c zeta dk at N = 54: {c*zeta*dk:.5f} Ha per cell = {1e3*c*zeta*dk/N:.3f} mHa per electron")
for Ne, (full, two) in rpa_err.items():
    print(f"N = {Ne}: RPA sum {full:.5f} Ha, two terms {two:.5f} Ha, ratio to wp/2 {2*full/wp:.4f}")
print(f"RPA size error at N = 54: {1e3*rpa_err[54][0]/N:.3f} mHa per electron")
print(f"bcc frequencies at |k| a = 0.01 along (123): {w_small[0]:.5f}, {w_small[1]:.5f}, {w_small[2]:.5f} wp")
print(f"bcc zero-point energy, infinite crystal = {zp_inf:.6f} wp per electron")
print(f"bcc fitted 1/N coefficient = {A_fit:.4f} wp")
print(f"bcc N = 54: zero-point = {zp54:.6f} wp per electron")
print(f"bcc N = 54: missing energy = {54*(zp_inf - zp54):.4f} wp per cell")
print("done: every assertion held")
```

It prints:

```
rs = 2.0 bohr, N = 54
n = 0.029842 bohr^-3
cell volume = 1809.56 bohr^3
L = 12.1859 bohr
kF = 0.95958 bohr^-1
dk = 2 pi/L = 0.51561 bohr^-1
wp = 0.612372 Ha = 16.664 eV
wp/4 = 0.153093 Ha per cell
wp/2 = 0.306186 Ha per cell = 8.332 eV
wp/(4N) = 2.8351 mHa per electron
wp/(2N) = 5.6701 mHa per electron = 0.1543 eV
wp/(2N) at N = 432: 0.7088 mHa per electron
single-pole log integral = 0.306186 Ha
1/(2 wp) = 0.816497 bohr^2; RPA S/k^2 at k = 1e-4 kF: 0.816497 bohr^2
RPA at k = 1e-4 kF: eps = 0.306154 Ha, pot = 0.153093 Ha, kin = 0.153060 Ha
RPA at k = dk: eps = 0.178021 Ha, pot = 0.131888 Ha
coupling-constant integral at k = dk: 0.178021 Ha
metric/(N k^2): 0.9965, 1.0035, off-diagonal -0.0005
Madelung vM*L = -2.837297 Ha bohr
sum of m^-4 = 16.532; zeta = 0.2666; zeta from k sum = 0.2666
log integral in c = -2.23193 (dimensionless)
c = 0.34086 Ha bohr; numerical slope = 0.34086 Ha bohr
c zeta dk at N = 54: 0.04686 Ha per cell = 0.868 mHa per electron
N = 54: RPA sum 0.25928 Ha, two terms 0.25933 Ha, ratio to wp/2 0.8468
N = 432: RPA sum 0.28168 Ha, two terms 0.28276 Ha, ratio to wp/2 0.9200
N = 1458: RPA sum 0.29095 Ha, two terms 0.29057 Ha, ratio to wp/2 0.9503
N = 6750: RPA sum 0.29644 Ha, two terms 0.29682 Ha, ratio to wp/2 0.9682
RPA size error at N = 54: 4.802 mHa per electron
bcc frequencies at |k| a = 0.01 along (123): 0.00067, 0.00111, 1.00000 wp
bcc zero-point energy, infinite crystal = 0.767081 wp per electron
bcc fitted 1/N coefficient = 0.4963 wp
bcc N = 54: zero-point = 0.756013 wp per electron
bcc N = 54: missing energy = 0.5977 wp per cell
done: every assertion held
```
